# Density Tail and First Moment of a Single-Carrier Poisson-Boltzmann Layer: a numerical check

```python
"""Poisson-Boltzmann layer of one carrier type in a half-space z > 0.

Result under test: with zero field at infinite depth the density is
    n(z) = N b / (z + b)^2,   b = kappa kT / (2 pi e2 N),
so the first moment up to depth L, divided by N, is
    b [ln(1 + L/b) - L/(L + b)],   which diverges as b ln L.
A film of finite thickness, or a residual confining force, makes it finite.

Symbols: N sheet density, kappa relative permittivity, kT thermal energy,
e2 = e^2/(4 pi eps0) (equal to 1 in atomic units), b median depth.
Units: eV and angstrom.  The numerical side integrates the second-order
equation (ln n)'' = 4 pi e2 n/(kappa kT) from the back to the surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

kappa = 12.0
temperature = 300.0
N = 1.0e-5
residual_force = 1.0e-5
mass_ratio = 0.3

kT = const.k * temperature / const.e
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10
coupling = 4 * np.pi * e2 / (kappa * kT)
b = kappa * kT / (2 * np.pi * e2 * N)
n_surface = N / b


def close(x, y, tolerance):
    return np.allclose(x, y, rtol=tolerance, atol=0.0)


def march_from_back(log_back, slope_back):
    """Integrate towards the surface; x is the distance from the back.

    State: ln(n/N), its x-derivative, integral of n/N, integral of x n/N.
    The surface is where the field has the value set by Gauss's law.
    Returns thickness, centroid depth, final state and dense solution.
    """
    surface_slope = coupling * N + slope_back

    def equations(x, y):
        density = np.exp(min(y[0], 300.0))
        return [y[1], coupling * N * density, density, x * density]

    def at_surface(x, y):
        return y[1] - surface_slope

    at_surface.terminal = True
    at_surface.direction = 1
    run = solve_ivp(equations, (0.0, 1e12), [log_back, slope_back, 0.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-20,
                    events=at_surface, dense_output=True)
    assert run.status == 1
    thickness = run.t_events[0][0]
    final = run.y_events[0][0]
    centroid = thickness * final[2] - final[3]
    return thickness, centroid, final, run.sol


# Half-space: the back plane lies far beyond every depth examined.
far, _, end_state, half_space = march_from_back(np.log(1e-14), 0.0)
assert far > 100 * 1e6
assert close(end_state[2], 1.0, 1e-7)
depths = np.array([0.0, b, 10 * b, 100 * b])
numeric_density = N * np.exp(half_space(far - depths)[0])
assert close(numeric_density, N * b / (depths + b)**2, 1e-5)
fraction_beyond = half_space(far - depths)[2]
assert close(fraction_beyond, b / (depths + b), 1e-5)

# Truncated first moments from the numerical density.
cutoffs = np.array([1e4, 1e5, 1e6])
moments_numeric = []
for L in cutoffs:
    t = np.linspace(0.0, np.log(1 + L / 100.0), 4001)
    z = 100.0 * np.expm1(t)
    density = np.exp(half_space(far - z)[0])
    moments_numeric.append(simpson(z * density * 100.0 * np.exp(t), x=t))
moments_numeric = np.array(moments_numeric)
moments_formula = b * (np.log1p(cutoffs / b) - cutoffs / (cutoffs + b))
assert close(moments_numeric, moments_formula, 1e-5)
last_decade = moments_numeric[2] - moments_numeric[1]
assert close(last_decade, b * np.log(10), 0.01)  # finite-L terms of order b/L

# Potential drop, from the solution and from the charge moments.
states = half_space(far - cutoffs)
drop_numeric = kT * (end_state[0] - states[0])
drop_moments = kT * coupling * N * (moments_numeric + cutoffs * states[2])
drop_formula = 2 * kT * np.log1p(cutoffs / b)
assert close(drop_numeric, drop_moments, 1e-5)
assert close(drop_numeric, drop_formula, 1e-5)

# Finite films with zero field at the back.
film_results = []
for L in (1e4, 1e6):
    log_back = brentq(lambda v: march_from_back(v, 0.0)[0] / L - 1,
                      np.log(1e-6 / L), np.log(1 / L), xtol=1e-11)
    thickness, centroid, final, film = march_from_back(log_back, 0.0)
    q = brentq(lambda s: s * np.sin(s * L) - np.cos(s * L) / b,
               1e-9 / L, np.pi / (2 * L), xtol=1e-20, rtol=1e-14)
    centroid_formula = 0.5 * b * np.log1p(1 / (q * b)**2)
    z = np.array([0.0, b, 0.5 * L, 0.9 * L])
    film_density = b * q**2 / np.cos(q * (L - z))**2
    assert close(np.exp(film(thickness - z)[0]), film_density, 1e-5)
    assert close(centroid, centroid_formula, 1e-6)
    film_drop = kT * (final[0] - log_back)
    assert close(film_drop, kT * coupling * N * centroid, 1e-6)
    asymptote = b * np.log(2 * L / (np.pi * b))
    assert abs(centroid - asymptote) < 2 * b**2 / L
    film_results.append((L, q, centroid, centroid_formula, asymptote,
                         film_drop))
film_growth = film_results[1][2] - film_results[0][2]
assert close(film_growth, b * np.log(100), 0.02)  # terms of order b/L

# Residual confining force: moderate, then strong.
force_length = kT / residual_force
force_results = []
for length in (force_length, b / 50):
    thickness, centroid, final, layer = march_from_back(
        np.log(1e-12 / length), 1 / length)
    a = 1 / (2 * length)
    offset = length * np.log1p(b / length)
    z = np.array([0.0, 0.5, 2.0, 5.0]) * length
    layer_density = b * a**2 / np.sinh(a * (z + offset))**2
    assert close(np.exp(layer(thickness - z)[0]), layer_density, 1e-5)
    assert close(final[2], 1.0, 1e-6)
    formula = b * np.log1p(length / b)
    assert close(centroid, formula, 1e-6)
    force_results.append((length, centroid, formula))
assert close(force_results[1][1], force_results[1][0], 0.02)

# Boltzmann statistics at the surface, where the density is largest.
hbar2_over_m = const.hbar**2 / (const.m_e * const.e) * 1e20
wavelength = np.sqrt(2 * np.pi * hbar2_over_m / (mass_ratio * kT))
fugacity = n_surface * wavelength**3 / 2
fermi_integral = quad(lambda s: 2 * s**2 * np.exp(-s**2)
                      / (1 + fugacity * np.exp(-s**2)), 0, 12)[0]
fermi_ratio = 2 / np.sqrt(np.pi) * fermi_integral
assert 0 < 1 - fermi_ratio < 0.01
assert close(1 - fermi_ratio, fugacity / 2**1.5, 0.02)

# The same length evaluated wholly in atomic units.
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
b_bohr = kappa * (kT / hartree) / (2 * np.pi * N * bohr**2)
assert close(b_bohr * bohr, b, 1e-7)

print(f"relative permittivity kappa = {kappa:.1f}")
print(f"temperature = {temperature:.1f} K")
print(f"thermal energy kT = {kT:.6f} eV")
print(f"e^2/(4 pi eps0) = {e2:.5f} eV angstrom")
print(f"sheet density N = {N:.3e} angstrom^-2")
print(f"median depth b = {b:.3f} angstrom")
print(f"median depth b = {b_bohr:.3f} bohr")
print(f"surface density N/b = {n_surface:.4e} angstrom^-3")
print(f"surface force 2kT/b = {2 * kT / b:.4e} eV/angstrom")
print(f"b ln 10 = {b * np.log(10):.3f} angstrom")
print("Half-space: depth, numerical density, fraction beyond")
for z, dens, frac in zip(depths, numeric_density, fraction_beyond):
    print(f"  {z:.2f} angstrom, {dens:.4e} angstrom^-3, {frac:.5f}")
print("Half-space: cutoff L, moment/N numerical, moment/N formula")
for L, num, form in zip(cutoffs, moments_numeric, moments_formula):
    print(f"  {L:.0e}, {num:.3f}, {form:.3f} angstrom")
print(f"numerical gain in last decade = {last_decade:.3f} angstrom")
print("Half-space: cutoff L, fraction beyond L, potential drop")
for L, frac, drop in zip(cutoffs, states[2], drop_numeric):
    print(f"  {L:.0e} angstrom, {frac:.6f}, {drop:.5f} eV")
for L, q, num, form, asym, drop in film_results:
    print(f"Film thickness = {L:.0e} angstrom")
    print(f"  wave number q = {q:.5e} angstrom^-1")
    print(f"  centroid numerical = {num:.3f} angstrom")
    print(f"  centroid formula = {form:.3f} angstrom")
    print(f"  centroid large-L form = {asym:.3f} angstrom")
    print(f"  potential drop = {drop:.5f} eV")
print(f"residual force F = {residual_force:.1e} eV/angstrom")
for name, (length, num, form) in zip(("moderate", "strong"), force_results):
    print(f"{name} force: length kT/F = {length:.3f} angstrom")
    print(f"  centroid numerical = {num:.3f} angstrom")
    print(f"  centroid formula = {form:.3f} angstrom")
print(f"model mass = {mass_ratio:.1f} electron masses")
print(f"thermal wavelength = {wavelength:.2f} angstrom")
print(f"surface fugacity = {fugacity:.5f}")
print(f"Fermi density deficit = {100 * (1 - fermi_ratio):.3f} percent")
print("PASS")
```

Printed output:

```
relative permittivity kappa = 12.0
temperature = 300.0 K
thermal energy kT = 0.025852 eV
e^2/(4 pi eps0) = 14.39965 eV angstrom
sheet density N = 1.000e-05 angstrom^-2
median depth b = 342.881 angstrom
median depth b = 647.952 bohr
surface density N/b = 2.9165e-08 angstrom^-3
surface force 2kT/b = 1.5079e-04 eV/angstrom
b ln 10 = 789.513 angstrom
Half-space: depth, numerical density, fraction beyond
  0.00 angstrom, 2.9165e-08 angstrom^-3, 1.00000
  342.88 angstrom, 7.2912e-09 angstrom^-3, 0.50000
  3428.81 angstrom, 2.4103e-10 angstrom^-3, 0.09091
  34288.12 angstrom, 2.8590e-12 angstrom^-3, 0.00990
Half-space: cutoff L, moment/N numerical, moment/N formula
  1e+04, 836.569, 836.569 angstrom
  1e+05, 1605.501, 1605.501 angstrom
  1e+06, 2392.905, 2392.904 angstrom
numerical gain in last decade = 787.405 angstrom
Half-space: cutoff L, fraction beyond L, potential drop
  1e+04 angstrom, 0.033151, 0.17614 eV
  1e+05 angstrom, 0.003417, 0.29363 eV
  1e+06 angstrom, 0.000343, 0.41252 eV
Film thickness = 1e+04 angstrom
  wave number q = 1.51877e-04 angstrom^-1
  centroid numerical = 1013.698 angstrom
  centroid formula = 1013.698 angstrom
  centroid large-L form = 1001.684 angstrom
  potential drop = 0.15286 eV
Film thickness = 1e+06 angstrom
  wave number q = 1.57026e-06 angstrom^-1
  centroid numerical = 2580.828 angstrom
  centroid formula = 2580.828 angstrom
  centroid large-L form = 2580.711 angstrom
  potential drop = 0.38917 eV
residual force F = 1.0e-05 eV/angstrom
moderate force: length kT/F = 2585.200 angstrom
  centroid numerical = 735.384 angstrom
  centroid formula = 735.384 angstrom
strong force: length kT/F = 6.858 angstrom
  centroid numerical = 6.790 angstrom
  centroid formula = 6.790 angstrom
model mass = 0.3 electron masses
thermal wavelength = 78.57 angstrom
surface fugacity = 0.00707
Fermi density deficit = 0.249 percent
PASS
```
